# Hellmann-Feynman and Pulay forces for approximate density functionals: verification in Python

```python
"""Forces in self-consistent density-functional theory (atomic units).

Result under test, for a nucleus A that moves and real basis functions chi:
  F = F_HF + F_Pulay
  F_HF    = electrostatic force of electron density and other nuclei on A
  F_Pulay = -2 sum_mn [P_mn <d chi_m|H|chi_n> - W_mn <d chi_m|chi_n>]
P: density matrix; W: energy-weighted density matrix; H: Kohn-Sham operator;
S: overlap matrix; d: derivative with respect to the position of A.
F_Pulay vanishes for a fixed basis and in the limit of a complete basis.
Reference forces are finite differences of separately converged energies.
"""
import numpy as np
from scipy.linalg import eigh
from scipy.constants import physical_constants
from pyscf import gto, scf, dft
from pyscf.grad import rhf as rhf_gradient


def occupied_matrices(H, S, pairs):
    energies, C = eigh(H, S)
    C = C[:, :pairs]
    return 2 * C @ C.T, 2 * (C * energies[:pairs]) @ C.T


def self_consistent(build, S, pairs, P):
    """Solve H[P] C = S C eps, with extrapolation over earlier cycles."""
    hams, errors = [], []
    for cycle in range(300):
        energy, H, v = build(P)
        error = H @ P @ S
        error = error - error.T
        if abs(error).max() < 1e-9:
            break
        hams = (hams + [H])[-7:]
        errors = (errors + [error])[-7:]
        m = len(hams)
        A = np.zeros((m + 1, m + 1))
        A[:m, :m] = [[np.sum(a * b) for b in errors] for a in errors]
        A /= A[m - 1, m - 1]
        A[m, :m] = A[:m, m] = 1.0
        rhs = np.zeros(m + 1)
        rhs[m] = 1.0
        weights = np.linalg.lstsq(A, rhs, rcond=1e-15)[0][:m]
        weights /= weights.sum()
        mixed = sum(w * h for w, h in zip(weights, hams))
        P = occupied_matrices(mixed, S, pairs)[0]
    else:
        raise AssertionError("self-consistency not reached")
    P, W = occupied_matrices(H, S, pairs)
    energy, H, v = build(P)
    return dict(E=energy, H=H, v=v, P=P, W=W, S=S, build=build)


# ---------- one-dimensional model: two soft-Coulomb nuclei, 4 electrons ----
x = np.linspace(-16.0, 16.0, 321)
dx = x[1] - x[0]
Z_A, Z_B, X_B = 4.0, 2.0, 2.0
kernel = 1 / np.sqrt((x[:, None] - x[None, :])**2 + 1)


def hermite_basis(count, centre):
    """Oscillator functions with their first and second x-derivatives."""
    y = x - centre
    f = [np.pi**-0.25 * np.exp(-y**2 / 2)]
    f.append(np.sqrt(2) * y * f[0])
    for n in range(1, count):
        f.append(np.sqrt(2 / (n + 1)) * y * f[n]
                 - np.sqrt(n / (n + 1)) * f[n - 1])
    f = np.array(f)
    n = np.arange(count)[:, None]
    lower = np.vstack([np.zeros_like(x), f[:count - 1]])
    first = np.sqrt(n / 2) * lower - np.sqrt((n + 1) / 2) * f[1:count + 1]
    return f[:count], first, (y**2 - 2 * n - 1) * f[:count]


def line_state(count, x_a, centre, local, gradient):
    """Model functional: E_xc = integral(-local n^2 + gradient (dn/dx)^2)."""
    phi, d1, d2 = hermite_basis(count, centre)
    v_nuc = (-Z_A / np.sqrt((x - x_a)**2 + 1)
             - Z_B / np.sqrt((x - X_B)**2 + 1))
    repulsion = Z_A * Z_B / np.sqrt((X_B - x_a)**2 + 1)
    T = 0.5 * d1 @ d1.T * dx
    S = phi @ phi.T * dx

    def build(P):
        n = np.sum(phi * (P @ phi), axis=0)
        n1 = 2 * np.sum(d1 * (P @ phi), axis=0)
        n2 = 2 * np.sum(d1 * (P @ d1) + d2 * (P @ phi), axis=0)
        hartree = kernel @ n * dx
        v = v_nuc + hartree - 2 * local * n - 2 * gradient * n2
        energy = np.sum(P * T) + repulsion + dx * np.sum(
            n * (v_nuc + hartree / 2 - local * n) + gradient * n1**2)
        return energy, T + (phi * v) @ phi.T * dx, v

    start = occupied_matrices(T + (phi * v_nuc) @ phi.T * dx, S, 2)[0]
    return self_consistent(build, S, 2, start)


def line_forces(state, count, x_a, centre):
    phi, d1, d2 = hermite_basis(count, centre)
    P, W = state["P"], state["W"]
    n = np.sum(phi * (P @ phi), axis=0)
    d = x - x_a
    r = X_B - x_a
    hf = (Z_A * np.sum(n * d / (d**2 + 1)**1.5) * dx
          - Z_A * Z_B * r / (r**2 + 1)**1.5)
    slope_H = 0.5 * d2 @ d1.T * dx + (d1 * state["v"]) @ phi.T * dx
    slope_S = d1 @ phi.T * dx
    return hf, 2 * np.sum(P * slope_H) - 2 * np.sum(W * slope_S)


step = 1e-3
functional = (0.3, 0.02)
line_rows = []
for count in (6, 12, 24, 48):
    state = line_state(count, 0.0, 0.0, *functional)
    hf, pulay = line_forces(state, count, 0.0, 0.0)
    fd = -(line_state(count, step, step, *functional)["E"]
           - line_state(count, -step, -step, *functional)["E"]) / (2 * step)
    assert abs(hf + pulay - fd) < 1e-5   # finite-difference truncation
    line_rows.append((count, hf, pulay, fd))
assert abs(line_rows[-1][2]) < 1e-4
assert abs(line_rows[-1][2]) < 0.01 * abs(line_rows[0][2])

# A basis that stays in place: electrostatic force alone, any functional.
fixed_rows = []
for name, parameters in (("Hartree only", (0.0, 0.0)),
                         ("local + gradient", functional),
                         ("wrong-sign local", (-0.1, 0.0))):
    hf = line_forces(line_state(10, 0.0, 0.0, *parameters), 10, 0.0, 0.0)[0]
    fd = -(line_state(10, step, 0.0, *parameters)["E"]
           - line_state(10, -step, 0.0, *parameters)["E"]) / (2 * step)
    assert abs(hf - fd) < 1e-5
    fixed_rows.append((name, hf, fd))

# Orbitals from the Hartree-only functional, energy from the other one.
mismatched = []
for shift in (step, -step):
    orbitals = line_state(10, shift, 0.0, 0.0, 0.0)["P"]
    energy_rule = line_state(10, shift, 0.0, *functional)["build"]
    mismatched.append(energy_rule(orbitals)[0])
mismatch_fd = -(mismatched[0] - mismatched[1]) / (2 * step)
mismatch_hf = fixed_rows[0][1]
assert abs(mismatch_fd - mismatch_hf) > 1e-3

# ---------- methane with one stretched bond, atom 1 on the z axis ----------
BOND, STRETCHED = 2.05, 2.30
side = np.sqrt(8.0) / 3
positions = np.array([[0, 0, 0], [0, 0, STRETCHED]] + [
    [BOND * side * np.cos(a), BOND * side * np.sin(a), -BOND / 3]
    for a in (0, 2 * np.pi / 3, 4 * np.pi / 3)], dtype=float)


def methane(basis, atom=0, shift=0.0):
    R = positions.copy()
    R[atom, 2] += shift
    atoms = [[s, tuple(r)] for s, r in zip("CHHHH", R)]
    return gto.M(atom=atoms, unit="Bohr", basis=basis, verbose=0)


# One quadrature grid, held fixed while atoms are displaced.
grid = dft.gen_grid.Grids(methane("6-31g"))
grid.level = 3
grid.build()
points, quad = grid.coords, grid.weights


def methane_state(mol, xc_scale):
    S = mol.intor("int1e_ovlp")
    core = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
    repulsion = mol.intor("int2e", aosym="s8")
    ao = dft.numint.eval_ao(mol, points)

    def build(P):
        n = np.maximum(np.sum((ao @ P) * ao, axis=1), 0.0)
        exc, vxc = dft.libxc.eval_xc("lda,vwn", n, spin=0, deriv=1)[:2]
        exc = xc_scale * np.ravel(exc)
        v = xc_scale * np.ravel(vxc[0])
        J = scf.hf.dot_eri_dm(repulsion, P, hermi=1, with_k=False)[0]
        energy = (np.sum(P * (core + J / 2)) + np.sum(quad * n * exc)
                  + mol.energy_nuc())
        V = ao.T @ (ao * (quad * v)[:, None])
        return energy, core + J + (V + V.T) / 2, v

    return self_consistent(build, S, 5, scf.hf.init_guess_by_minao(mol))


def methane_forces(mol, state):
    """z-forces per atom: electrostatic, Pulay H part, Pulay W part;
    last item: Pulay contribution of every single basis function."""
    P, W = np.asarray(state["P"]), state["W"]
    ao = dft.numint.eval_ao(mol, points, deriv=1)
    dH = -(mol.intor("int1e_ipkin", comp=3)
           + mol.intor("int1e_ipnuc", comp=3))[2]
    dH = dH + rhf_gradient.get_jk(mol, P)[0][2]
    dH = dH - ao[3].T @ (ao[0] * (quad * state["v"])[:, None])
    dS = -mol.intor("int1e_ipovlp", comp=3)[2]
    part_H = -2 * np.sum(P * dH, axis=1)
    part_W = 2 * np.sum(W * dS, axis=1)
    R, Z = mol.atom_coords(), mol.atom_charges()
    hf, pulay_H, pulay_W = [], [], []
    for a, (_, _, first, last) in enumerate(mol.aoslice_by_atom()):
        with mol.with_rinv_at_nucleus(a):
            field = mol.intor("int1e_iprinv", comp=3)[2]
        force = 2 * Z[a] * np.sum(P * field)
        for b in range(mol.natm):
            if b != a:
                d = R[a] - R[b]
                force += Z[a] * Z[b] * d[2] / np.linalg.norm(d)**3
        hf.append(force)
        pulay_H.append(part_H[first:last].sum())
        pulay_W.append(part_W[first:last].sum())
    return (np.array(hf), np.array(pulay_H), np.array(pulay_W),
            part_H + part_W)


def displaced_pair(basis, atom, xc_scale):
    return [methane_state(methane(basis, atom, s), xc_scale)
            for s in (step, -step)]


def difference_force(pair):
    return -(pair[0]["E"] - pair[1]["E"]) / (2 * step)


mol = methane("6-31g")
state = methane_state(mol, 1.0)
hf, pulay_H, pulay_W, _ = methane_forces(mol, state)
pulay = pulay_H + pulay_W
total = hf + pulay
pair_H = displaced_pair("6-31g", 1, 1.0)
fd_H = difference_force(pair_H)
fd_C = difference_force(displaced_pair("6-31g", 0, 1.0))
assert abs(total[1] - fd_H) < 1e-5
assert abs(total[0] - fd_C) < 2e-5   # sharp carbon core on a fixed grid
assert abs(hf[1] - fd_H) > 1e-3      # electrostatics alone is not enough

# Independent energy from the library's own Kohn-Sham solver.
library = dft.RKS(mol)
library.xc = "lda,vwn"
library.grids.level = 3
library.conv_tol = 1e-10
library_energy = library.kernel()
assert abs(library_energy - state["E"]) < 1e-6

# Electrostatic force on atom 1 by direct quadrature of the density.
ao = dft.numint.eval_ao(mol, points)
density = np.sum((ao @ state["P"]) * ao, axis=1)
d = points - positions[1]
pull = np.sum(quad * density * d[:, 2] / np.linalg.norm(d, axis=1)**3)
push = 0.0
for b in (0, 2, 3, 4):
    gap = positions[1] - positions[b]
    push += mol.atom_charge(b) * gap[2] / np.linalg.norm(gap)**3
assert abs(pull + push - hf[1]) < 1e-3   # quadrature near the nucleus

# Density-matrix response, eliminated through W and the overlap change.
dP = (pair_H[0]["P"] - pair_H[1]["P"]) / (2 * step)
response = np.sum(state["H"] * dP)
assert abs(response + pulay_W[1]) < 1e-5
W_error = abs(state["P"] @ state["H"] @ state["P"] / 2 - state["W"]).max()
assert W_error < 1e-7

# Translation: total forces cancel up to the error of the finite grid.
assert abs(total.sum()) < 1e-3
assert abs(hf.sum()) > 10 * abs(total.sum())

# A deliberately poor functional: all exchange-correlation halved.
half_state = methane_state(mol, 0.5)
half = methane_forces(mol, half_state)
half_total = half[0][1] + half[1][1] + half[2][1]
half_fd = difference_force(displaced_pair("6-31g", 1, 0.5))
assert abs(half_total - half_fd) < 1e-5

# Add to every hydrogen s function its exact derivatives as p functions.
s_shells = gto.basis.load("6-31g", "H")
p_shells = [[1] + [[a, c * np.sqrt(a)] for a, c in shell[1:]]
            for shell in s_shells]
rich_basis = {"C": "6-31g", "H": s_shells + p_shells}
rich_mol = methane(rich_basis)
rich_state = methane_state(rich_mol, 1.0)
rich = methane_forces(rich_mol, rich_state)
rich_pulay = rich[1][1] + rich[2][1]
rich_fd = difference_force(displaced_pair(rich_basis, 1, 1.0))
first = rich_mol.aoslice_by_atom()[1][2]
s_part_rich = rich[3][first:first + 2].sum()
assert abs(rich[0][1] + rich_pulay - rich_fd) < 1e-5
assert abs(rich[3][first:first + 2]).max() < 1e-7
assert abs(rich_pulay) < 0.5 * abs(pulay[1])

# ---------- printed numbers ------------------------------------------------
hartree_ev = physical_constants["Hartree energy in eV"][0]
bohr_angstrom = physical_constants["Bohr radius"][0] * 1e10
to_ev = hartree_ev / bohr_angstrom
print("All forces in hartree/bohr unless stated; + is along +z or +x")
print(f"1D model: Z_A={Z_A:.0f}, Z_B={Z_B:.0f}, separation={X_B:.1f} bohr,"
      " softening 1 bohr, 4 electrons")
print(f"1D xc parameters: local={functional[0]}, gradient={functional[1]}"
      " (atomic units)")
print("1D moving basis: size, electrostatic, Pulay, finite difference")
for count, a, b, c in line_rows:
    print(f"  {count:2d}  {a:.6f}  {b:.3e}  {c:.6f}")
print("1D fixed basis of 10: functional, electrostatic, finite difference")
for name, a, b in fixed_rows:
    print(f"  {name}: {a:.6f}  {b:.6f}")
print(f"1D mismatched energy and orbitals: electrostatic {mismatch_hf:.6f},"
      f" finite difference {mismatch_fd:.6f}")
print(f"CH4 bonds: three of {BOND:.2f} bohr, one of {STRETCHED:.2f} bohr")
print(f"Displacement for finite differences: {step:.3f} bohr")
print(f"CH4 LDA/6-31G basis functions: {mol.nao}")
print(f"CH4 LDA/6-31G energy: {state['E']:.6f} hartree")
print(f"Library solver energy: {library_energy:.6f} hartree")
print("Stretched H, LDA/6-31G:")
print(f"  electrostatic force: {hf[1]:.6f}")
print(f"  electrostatic force by quadrature: {pull + push:.6f}")
print(f"  Pulay, H part: {pulay_H[1]:.6f}")
print(f"  Pulay, W part: {pulay_W[1]:.6f}")
print(f"  Pulay, sum: {pulay[1]:.6f}")
print(f"  total force: {total[1]:.6f}")
print(f"  finite-difference force: {fd_H:.6f}")
print(f"  total force: {total[1] * to_ev:.4f} eV/angstrom")
print(f"  electrostatic force: {hf[1] * to_ev:.4f} eV/angstrom")
print(f"  Tr(H dP/dz): {response:.6f}")
print(f"Carbon: electrostatic {hf[0]:.6f}, Pulay {pulay[0]:.6f}")
print(f"Carbon: total {total[0]:.6f}, finite difference {fd_C:.6f}")
print(f"Sum over atoms: electrostatic {hf.sum():.6f},"
      f" total {total.sum():.2e}")
print("Stretched H, halved xc functional, 6-31G:")
print(f"  electrostatic {half[0][1]:.6f}, total {half_total:.6f},"
      f" finite difference {half_fd:.6f}")
print(f"Stretched H, LDA, derivative p added ({rich_mol.nao} functions):")
print(f"  electrostatic {rich[0][1]:.6f}, Pulay {rich_pulay:.6f}")
print(f"  total {rich[0][1] + rich_pulay:.6f},"
      f" finite difference {rich_fd:.6f}")
print(f"  Pulay part from the s functions: {s_part_rich:.1e}")
print("ALL CHECKS PASSED")
```

Printed output:

```
All forces in hartree/bohr unless stated; + is along +z or +x
1D model: Z_A=4, Z_B=2, separation=2.0 bohr, softening 1 bohr, 4 electrons
1D xc parameters: local=0.3, gradient=0.02 (atomic units)
1D moving basis: size, electrostatic, Pulay, finite difference
   6  -0.407863  1.443e-01  -0.263526
  12  -0.362431  2.539e-03  -0.359893
  24  -0.363318  1.322e-05  -0.363305
  48  -0.363324  5.658e-09  -0.363325
1D fixed basis of 10: functional, electrostatic, finite difference
  Hartree only: -0.549113  -0.549113
  local + gradient: -0.369481  -0.369481
  wrong-sign local: -0.599438  -0.599438
1D mismatched energy and orbitals: electrostatic -0.549113, finite difference -0.388916
CH4 bonds: three of 2.05 bohr, one of 2.30 bohr
Displacement for finite differences: 0.001 bohr
CH4 LDA/6-31G basis functions: 17
CH4 LDA/6-31G energy: -40.082920 hartree
Library solver energy: -40.082920 hartree
Stretched H, LDA/6-31G:
  electrostatic force: -0.021000
  electrostatic force by quadrature: -0.020999
  Pulay, H part: -0.145074
  Pulay, W part: 0.112345
  Pulay, sum: -0.032730
  total force: -0.053729
  finite-difference force: -0.053729
  total force: -2.7629 eV/angstrom
  electrostatic force: -1.0798 eV/angstrom
  Tr(H dP/dz): -0.112345
Carbon: electrostatic 0.061596, Pulay -0.003769
Carbon: total 0.057827, finite difference 0.057827
Sum over atoms: electrostatic -0.000227, total -1.34e-06
Stretched H, halved xc functional, 6-31G:
  electrostatic 0.045217, total 0.020320, finite difference 0.020320
Stretched H, LDA, derivative p added (41 functions):
  electrostatic -0.053072, Pulay -0.000735
  total -0.053807, finite difference -0.053807
  Pulay part from the s functions: 5.5e-11
ALL CHECKS PASSED
```
